\section*{Tree amplitudes for one electron line: summing photon orderings and polarizations, part 2}

An electron (momentum $p$, spinor $u$) interacts with $n$ photons, $N=\{1,\dots,n\}$, with momenta $k_i$ and polarizations $\epsilon_i$. The tree amplitude $\mathcal M$ sums all $n!$ orders of attachment.

Rydberg atomic units: $\hbar=1$, $m=1/2$, $e^2=2$, energies in Ry, lengths in $a_0$, $c=2/\alpha=274.071998$, $M=mc^2=c^2/2=37557.7301$~Ry. Momenta are written as energies, $p=(E,c\mathbf p)$, $k=\omega(1,\hat{\mathbf n})$; the factor $c^2$ converts cross sections from Ry$^{-2}$ to $a_0^2$. The coupling is $q=-\sqrt{8\pi/c}=-0.3028221$, $q^2=4\pi\alpha$. The metric is $(+,-,-,-)$, $\slashed a=\gamma^\mu a_\mu$, $\bar u=u^\dagger\gamma^0$, $\sum u\bar u=\slashed p+M$, and
\begin{equation}
\slashed a=\begin{pmatrix}a^0&-\boldsymbol\sigma\cdot\mathbf a\\ \boldsymbol\sigma\cdot\mathbf a&-a^0\end{pmatrix},\qquad
u(p)=\frac{\slashed p+M}{\sqrt{E+M}}\begin{pmatrix}\xi\\0\end{pmatrix},\qquad \xi^\dagger\xi=1.
\label{rep}
\end{equation}
Photons count as incoming; an emitted one enters with $-k$, $\epsilon^*$. For $S\subseteq N$, $P_S=p+\sum_{i\in S}k_i$, $D_S=P_S^2-M^2$, $G_S=(\slashed P_S+M)/D_S$. With $J(\emptyset)=u$,
\begin{equation}
K(S)=\sum_{i\in S}\slashed\epsilon_i\,J(S\setminus i),\qquad J(S)=G_S\,K(S),
\label{rec}
\end{equation}
\begin{equation}
\mathcal M=-q^n\,\bar u(p')\,K(N),\qquad p'=P_N.
\label{amp}
\end{equation}

Two identities test the recursion. If $\epsilon_j=k_j$ for one $j\in S$ (Ward),
\begin{equation}
K(S)=(\slashed P_S-M)\,J(S\setminus j).
\label{ward}
\end{equation}
For collinear photons, $k_i=\lambda_i\ell$, $\ell^2=\epsilon_i\cdot\ell=0$, $\nu=p\cdot\ell$, $\sum_{i\in S}\lambda_i\neq0$,
\begin{equation}
J(S)=\Big[H(S)+\frac{\slashed\ell\,B(S)}{2\nu}\Big]u,\qquad B(S)=\sum_{i\in S}\slashed\epsilon_iH(S\setminus i),
\label{volkov}
\end{equation}
where $H(S)$ sums, over partitions of $S$ into singles and pairs, products of $a_i=p\cdot\epsilon_i/(\nu\lambda_i)$ and $b_{ij}=-\epsilon_i\cdot\epsilon_j/[\nu(\lambda_i+\lambda_j)]$; $H(\emptyset)=1$.

The ordering option is \texttt{diagrams} (each ordering separately), \texttt{prefix\_tree} (shared beginnings) or \texttt{recursion} (Eq.~\eqref{rec}). Cost is counted in multiplications of a spinor by a vertex or propagator matrix. For fixed polarizations, \texttt{diagrams} takes $n\,n!$ vertices and \texttt{recursion} $n2^{n-1}$. Coding subsets as integers in counting order keeps $2^n$ spinors; ordering by size $k$ keeps at most $\binom{n+1}{k}$. The polarization option is \texttt{repeat}, \texttt{dressed} or \texttt{random}.

\subsection{Two photons: Klein--Nishina}

The identities above are blind to the coupling and the units; Compton scattering tests those. Take the electron at rest, $u=\sqrt{2M}(\xi,0)^T$, an absorbed photon $k=\omega n$, an emitted one $k'=\omega'n'$, with $n=(1,\hat{\mathbf n})$, and real unit polarizations with no time component, so $p\cdot\epsilon=p\cdot\epsilon'=0$. Then $(\slashed p+M)\slashed\epsilon u=[2p\cdot\epsilon-\slashed\epsilon(\slashed p-M)]u=0$, and the one-photon currents are
\begin{equation}
\frac{\slashed k\slashed\epsilon u}{2M\omega}=\frac{\slashed n\slashed\epsilon u}{2M},\qquad
\frac{-\slashed k'\slashed\epsilon'u}{-2M\omega'}=\frac{\slashed n'\slashed\epsilon'u}{2M}.
\label{one}
\end{equation}
Let $e,e',\mathsf n,\mathsf n'$ denote $\boldsymbol\sigma$ dotted into the four unit three-vectors, $s=\boldsymbol\epsilon\cdot\boldsymbol\epsilon'$, and $\theta$ the scattering angle. From Eq.~\eqref{rep}, $\slashed\epsilon(\xi,0)=(0,e\xi)$, then $\slashed n(0,e\xi)=(-\mathsf ne\xi,-e\xi)$, then $\slashed\epsilon'$ gives $(e'e\xi,-e'\mathsf ne\xi)$. Adding the term with primes exchanged and using $ee'+e'e=2s$, $\mathsf ne=-e\mathsf n$, $\mathsf n'e'=-e'\mathsf n'$,
\begin{equation}
K=\frac{1}{\sqrt{2M}}\begin{pmatrix}2s\,\xi\\-W\xi\end{pmatrix},\qquad W=-(e'e\,\mathsf n+ee'\,\mathsf n').
\label{K2}
\end{equation}
The final-spin sum is $K^\dagger\gamma^0(\slashed p'+M)K$, where $\gamma^0(\slashed p'+M)$ has diagonal blocks $E'+M$, $E'-M$ and off-diagonal blocks $-\varpi$, with $\varpi=\omega\mathsf n-\omega'\mathsf n'$ by momentum conservation. Energy conservation gives $E'-M=\Delta\equiv\omega-\omega'$. The initial-spin sum turns $\xi^\dagger X\xi$ into $\operatorname{tr}X$:
\begin{equation}
2M\sum|\bar u'K|^2=8s^2(2M+\Delta)+\Delta\operatorname{tr}W^\dagger W+2s\operatorname{tr}(\varpi W+W^\dagger\varpi).
\label{T}
\end{equation}
Write $ee'=s+i\boldsymbol\sigma\cdot\mathbf v$ with $\mathbf v=\boldsymbol\epsilon\times\boldsymbol\epsilon'$, $v^2=1-s^2$, and $\mathsf n'\mathsf n=\cos\theta+i\boldsymbol\sigma\cdot\mathbf w$ with $\mathbf w=\hat{\mathbf n}'\times\hat{\mathbf n}$; let $t=\mathbf v\cdot\mathbf w$. Reversing either product flips the sign of its vector part. Since each matrix squares to one, $W^\dagger W=2+\mathsf n(ee')^2\mathsf n'+\mathsf n'(e'e)^2\mathsf n$, with $(ee')^2=2s^2-1+2is\,\boldsymbol\sigma\cdot\mathbf v$. The trace of $(x+i\boldsymbol\sigma\cdot\mathbf a)(y+i\boldsymbol\sigma\cdot\mathbf b)$ is $2xy-2\mathbf a\cdot\mathbf b$, so each cross term has trace $2(2s^2-1)\cos\theta-4st$ and
\begin{align}
\operatorname{tr}W^\dagger W&=4+4(2s^2-1)\cos\theta-8st,\\
\operatorname{tr}\mathsf nW&=-\operatorname{tr}e'e-\operatorname{tr}(ee'\,\mathsf n'\mathsf n)=-2s-2s\cos\theta+2t,\\
\operatorname{tr}\mathsf n'W&=-\operatorname{tr}(e'e\,\mathsf n\mathsf n')-\operatorname{tr}ee'=-2s-2s\cos\theta+2t .
\end{align}
Thus $\operatorname{tr}\varpi W=-2\Delta[s(1+\cos\theta)-t]$ is real, and the last term of Eq.~\eqref{T} is $-8\Delta[s^2+s^2\cos\theta-st]$. The terms $8s^2\Delta$, $8s^2\Delta\cos\theta$ and $8st\Delta$ cancel, leaving $16Ms^2+4\Delta(1-\cos\theta)$. The condition $(p+k-k')^2=M^2$ reads $M\Delta=\omega\omega'(1-\cos\theta)$, so $\Delta(1-\cos\theta)/M=\Delta^2/\omega\omega'$, and dividing by $2M$ and by 2,
\begin{equation}
\tfrac12\sum_{\rm spins}|\mathcal M|^2=q^4\Big[\frac{\omega}{\omega'}+\frac{\omega'}{\omega}-2+4s^2\Big].
\end{equation}
Summing over polarizations, $\sum s^2=(\delta_{ab}-\hat n_a\hat n_b)(\delta_{ab}-\hat n'_a\hat n'_b)=1+\cos^2\theta$. With $R=\omega/\omega'+\omega'/\omega$, the average over the two initial polarizations is $\langle|\mathcal M|^2\rangle=\frac12q^4[4(R-2)+4(1+\cos^2\theta)]=2q^4(R-\sin^2\theta)$.

With $2E$ particles per unit volume in each state, the golden rule gives $d\sigma=c^2\langle|\mathcal M|^2\rangle\,d\Phi/(4M\omega)$, where $2M\cdot2\omega$ is target density times flux, and $d\Phi$ is $(2\pi)^4\delta^4$ times $d^3k/[(2\pi)^32E]$ for each final particle. Writing $d^3p'/2E'=d^4p'\,\delta(p'^2-M^2)$ and using $\delta^4$ leaves $d\Phi=\omega'd\omega'd\Omega\;\delta\big((p+k-k')^2-M^2\big)/[2(2\pi)^2]$. The argument has slope $-2(p+k)\cdot n'$ in $\omega'$, equal to $-2M\omega/\omega'$ at its zero, so $d\Phi=\omega'^2d\Omega/(16\pi^2M\omega)$ and
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{c^2}{64\pi^2M^2}\frac{\omega'^2}{\omega^2}\langle|\mathcal M|^2\rangle
=\frac{r_e^2}{2}\frac{\omega'^2}{\omega^2}\,(R-\sin^2\theta),
\label{KN}
\end{equation}
with $q^4=16\pi^2\alpha^2$ and $r_e=\alpha c/M=\alpha^2a_0=5.325135\times10^{-5}a_0$.

\section{Polarization sums}

An unpolarized rate needs $\Sigma=\sum|\mathcal M|^2$ over $2^n$ polarization assignments; quoting $n2^{n-1}$ as the cost of such a rate is a mistake. \texttt{repeat} runs the recursion $2^n$ times, $2^n\cdot n2^{n-1}$ vertices. But $J(S)$ depends only on the polarizations of photons in $S$. \texttt{dressed} labels each photon as absent, polarization 1 or polarization 2 and computes one current per label string. A size-$k$ subset has $2^k$ strings of $k$ vertices each, so
\begin{equation}
\sum_kk\binom nk2^k=2n\sum_j\binom{n-1}j2^j=2n\,3^{n-1},
\end{equation}
which is 54 against 96 for $n=3$. Base-three counting order again supplies every needed current in time.

\texttt{random} draws $\epsilon_i=\cos\phi_i\,e_i^{(1)}+\sin\phi_i\,e_i^{(2)}$ with independent uniform angles. $\mathcal M$ is linear in each $\epsilon_i$, so $\mathcal M=\sum_hC_h\mathcal M_h$ over assignments $h$, with $C_h$ a product of cosines and sines. From $\langle\cos^2\rangle=\langle\sin^2\rangle=\frac12$ and $\langle\sin\cos\rangle=0$ follows $\langle C_hC_{h'}\rangle=2^{-n}\delta_{hh'}$, and $X=2^n|\mathcal M|^2$ has mean $\Sigma$ at the cost of one recursion. Its variance is bounded but can grow with $n$: $\sum_hC_h^2=1$ and the Cauchy--Schwarz inequality give $X\le2^n\Sigma$, hence $\langle X^2\rangle\le2^n\Sigma\langle X\rangle$ and a variance of at most $(2^n-1)\Sigma^2$. Growth does occur: if only one assignment contributes, say $C_h=\prod_i\cos\phi_i$, then $X=\Sigma\prod_i2\cos^2\phi_i$, and $\langle\cos^4\rangle=\frac38$ gives a variance $[(3/2)^n-1]\Sigma^2$.

\section{Worked example: double Compton scattering}

A photon with $\omega_1=1800$~Ry (24.490~keV, a chosen input) moves along $z$ and strikes a free electron at rest; $\omega_1/M=0.047926$. Photon 2 leaves with $\omega_2=600$~Ry at polar and azimuthal angles $(60^\circ,0^\circ)$, photon 3 at $(120^\circ,90^\circ)$. In this section $k_{2}$, $k_3$ are the physical momenta, which enter the recursion with a minus sign.

With $Q=p+k_1-k_2$, the condition $(Q-\omega_3n_3)^2=M^2$ gives $\omega_3=D_{12}/(2Q\cdot n_3)$. The pieces are
\begin{align}
D_1&=2M\omega_1=1.352078\times10^8,\qquad D_2=-2M\omega_2=-4.506928\times10^7,\nonumber\\
D_{12}&=D_1+D_2-2(1800)(600)(1-\tfrac12)=8.905855\times10^7,\nonumber\\
Q\cdot n_3&=M+1800(1+\tfrac12)-600(1+\tfrac14)=39507.7301,
\end{align}
in Ry$^2$ and Ry, using $\hat{\mathbf n}_2\cdot\hat{\mathbf n}_3=\cos60^\circ\cos120^\circ=-\frac14$. Then $\omega_3=1127.1029$~Ry, the recoil energy is $1800-600-1127.1029=72.8971$~Ry, and $c\mathbf p'=(-519.6152,-976.0997,2063.5514)$~Ry. The other denominators are $D_3=-8.466285\times10^7$, $D_{13}=4.445862\times10^7$ and $D_{23}=-1.280415\times10^8$~Ry$^2$, positive exactly when $S$ contains photon 1.

Take each polarization along the polar unit vector $\hat{\boldsymbol\theta}$ of its photon and spin up. The three one-photon currents have the same Euclidean norm, $5.160007\times10^{-3}$~Ry$^{-1/2}$, although their denominators differ. Equation~\eqref{one} explains it: the frequency cancels, and $\slashed n\slashed\epsilon u$ has two blocks of norm $|u|=\sqrt{2M}=274.0720$~Ry$^{1/2}$ each, so $|J|=2\sqrt M/2M=M^{-1/2}$. The two-photon norms are $3.054734\times10^{-6}$, $3.758709\times10^{-7}$ and $3.174495\times10^{-6}$~Ry$^{-3/2}$ for $S=12,13,23$. For $\omega\ll M$ the propagator multiplies the upper block in Eq.~\eqref{K2} by about $2M/D_S$, so $|J(ij)|\approx2|\boldsymbol\epsilon_i\cdot\boldsymbol\epsilon_j|\sqrt{2M}/|D_{ij}|$. The products are $\frac12$, $0$ and $\frac34$, which gives $3.08\times10^{-6}$ and $3.21\times10^{-6}$ for $12$ and $23$, close to the printed values. For $13$, $s=0$: the upper block of Eq.~\eqref{K2} vanishes, $(ee')^2=-1$ and $W^\dagger W=2-2\cos120^\circ=3$. The propagator turns the lower block into the blocks $\varpi W\xi$ and $\Delta W\xi$ divided by $\sqrt{2M}D_{13}$, with $\varpi^2=\omega_1^2+\omega_3^2+\omega_1\omega_3$ and $\Delta=\omega_1-\omega_3$, so $|J(13)|=\sqrt{3(\varpi^2+\Delta^2)}/(\sqrt{2M}D_{13})=3.76\times10^{-7}$. The factor $2M$ has been replaced by energies of order $\omega$. Two things offset this in part: the smaller $D_{13}$, and the larger block on which the propagator acts, with $\sqrt3$ in place of $2|\boldsymbol\epsilon_i\cdot\boldsymbol\epsilon_j|=1$ and $\frac32$. Together they leave this current about eight times smaller than the other two.

The six diagrams $\bar u'(\cdots)u$ for spin up to up, labelled by order of attachment, in $10^{-6}$~Ry$^{-1}$ and grouped by last photon, are
\begin{align}
123+213&:\ (8.9776-5.8493i)+(2.7062+11.1299i)=11.6839+5.2806i,\nonumber\\
132+312&:\ (17.6361+37.9219i)+(-11.8219-60.4301i)=5.8142-22.5082i,\nonumber\\
231+321&:\ (11.6577+3.9345i)+(-12.1686+7.8061i)=-0.5110+11.7406i.
\end{align}
The three sums are $\bar u'\slashed\epsilon_3J(12)$, $\bar u'\slashed\epsilon_2J(13)$ and $\bar u'\slashed\epsilon_1J(23)$. Their total, $16.98705-5.48705i$, is returned by both methods, with 18 vertices and 12 propagators or with 12 and 6. Multiplying by $-q^3=0.0277692$ gives $\mathcal M=(4.717162-1.523709i)\times10^{-7}$~Ry$^{-1}$.

The sum over all spins and polarizations, divided by 4 for the initial spin and polarization, is $\langle|\mathcal M|^2\rangle=2.248730\times10^{-11}$~Ry$^{-2}$. The phase space is the factor $\omega_2d\omega_2d\Omega_2/[2(2\pi)^3]$ for photon 2 times the two-body result $\omega_3d\Omega_3/[2(2\pi)^2\cdot2Q\cdot n_3]$, and $c^2/4M\omega_1=1/2\omega_1$ because $c^2=2M$:
\begin{align}
\frac{d\sigma}{d\omega_2d\Omega_2d\Omega_3}&=\frac{\langle|\mathcal M|^2\rangle}{2\omega_1}\,\frac{\omega_2\,\omega_3}{8(2\pi)^5\,Q\cdot n_3}\label{s3}\\
&=\frac{2.248730\times10^{-11}\times600\times1127.1029}{3600\times8(2\pi)^5\times39507.7301}
=1.364829\times10^{-18}\ \frac{a_0^2}{\rm Ry\,sr^2},\nonumber
\end{align}
or $3.821911\times10^{-11}$ barn/(Ry\,sr$^2$) with $a_0^2=2.800285\times10^7$ barn. The digits here and below serve to reproduce the tree-level arithmetic; loop corrections, which carry further powers of $\alpha$, are not included. No factor $1/2!$ appears here, since both orderings of the emitted photons are already in $\mathcal M$ and the final state is fully specified; the factor enters when both photons are integrated over the whole phase space, which counts each state twice.

Single Compton scattering at $120^\circ$ has $\omega'=1800/(1+1.5\times0.047926)=1679.278$~Ry and $\langle|\mathcal M|^2\rangle=2.110388\times10^{-2}$; the recursion and Eq.~\eqref{KN} both give $1.548508\times10^{-9}\,a_0^2/$sr, or $0.04336$ barn/sr.

The two processes are linked when $\omega_2\to0$. If photon 2 attaches first, $J(2)=(2p\cdot\epsilon_2-\slashed k_2\slashed\epsilon_2)u/(-2p\cdot k_2)\to-(p\cdot\epsilon_2/p\cdot k_2)u$. If it attaches last, $\bar u'\slashed\epsilon_2(\slashed p'+\slashed k_2+M)/(2p'\cdot k_2)\to(p'\cdot\epsilon_2/p'\cdot k_2)\bar u'$ by the same anticommutation. In the middle position both denominators stay finite. By Eq.~\eqref{amp}, $\mathcal M_3\to q\,[p'\cdot\epsilon_2/p'\cdot k_2-p\cdot\epsilon_2/p\cdot k_2]\,\mathcal M_2$, and Eq.~\eqref{s3} tends to
\begin{equation}
\frac{d\sigma}{d\Omega_3}\Big|_{\rm KN}\;q^2\sum_{\epsilon_2}\Big(\frac{p'\cdot\epsilon_2}{p'\cdot k_2}-\frac{p\cdot\epsilon_2}{p\cdot k_2}\Big)^2\frac{\omega_2}{2(2\pi)^3},
\end{equation}
which grows as $1/\omega_2$, with corrections of relative order $\omega_2/\omega_1$. At $\omega_2=1.0$~Ry the exact value $1.587587\times10^{-15}$ lies a relative $1.17\times10^{-3}$ below the limit $1.589441\times10^{-15}\,a_0^2/$(Ry\,sr$^2$), about twice $1/1800$; at $0.1$~Ry the deviation is $1.17\times10^{-4}$.

\section{Choosing the settings}

\emph{Sum over orderings.} For $n=2$ all three values cost the same. For $n\ge3$ \texttt{recursion} is the cheapest, with a gain of $7.088\times10^3$ at $n=10$ and $4.640\times10^{12}$ at $n=20$, and should be the default. \texttt{diagrams} is for validation at $n\le7$ and for inspecting single terms, which are gauge dependent. \texttt{prefix\_tree} holds only about $n$ spinors at a time; where memory for $2^n$ spinors is short, the size-ordered recursion can be tried first, but it lowers the peak only by a factor of about 3 at $n=20$.

\emph{Polarizations.} \texttt{dressed} beats \texttt{repeat} by $2^n2^{n-1}/(2\cdot3^{n-1})=(4/3)^{n-1}$ and is the choice at a fixed phase-space point. There \texttt{random} is wasteful: in the example 2000 draws, $2000\times12$ vertices, give $(2.1976\pm0.057)\times10^{-11}$~Ry$^{-2}$, within one standard error of the exact $2.2487\times10^{-11}$, which costs 54 vertices. The spread of a single draw is $0.057\sqrt{2000}/2.1976\approx1.2$ times the mean. Inside a Monte Carlo integration over phase space the balance changes. Let $V_{\rm ps}$ be the variance per point of the exactly summed integrand and $V_{\rm pol}$ the average extra variance from the angles; since the estimator is unbiased at each point, the two add. The squared error after a given amount of work is proportional to the variance times the cost per point, and the cost ratio of \texttt{dressed} to one recursion is $2n3^{n-1}/n2^{n-1}=2(3/2)^{n-1}$. Counting vertices only, \texttt{random} wins when
\begin{equation}
1+V_{\rm pol}/V_{\rm ps}<2\,(3/2)^{n-1},
\end{equation}
a bound of $54/12=4.5$ at $n=3$. A short run with each setting measures the two variances. The final spins enter only in the last contraction, so their exact sum needs no further vertices. The initial spins ride along as two columns of $u$, which doubles every count above, a factor that does not grow with $n$.

\emph{Rounding.} Forming $D_S$ as $P_S^2-M^2$ subtracts numbers of size $M^2$ and loses a factor $M^2/|D_S|$ in relative accuracy, $M/2\omega$ for a soft photon on an electron at rest: about five of sixteen digits at $\omega=0.1$~Ry. For softer photons use $D_S=D_{S\setminus i}+2P_{S\setminus i}\cdot k_i$, which follows from $k_i^2=0$, starting at $D_\emptyset=0$. Subsets close to the final state are better reached from $D_N=0$ by $D_{S\setminus i}=D_S-2P_S\cdot k_i$. Soft emitted photons also require an energy cut, because the rate $d\omega/\omega$ is not integrable at tree level.

\emph{Scope.} The count $n2^{n-1}$ rests on each vertex adding a single photon. With a second fermion line, a virtual photon built from a subset $T$ of external particles attaches to the first, the recursion becomes $K(S)=\sum_{T\subseteq S}\slashed A(T)J(S\setminus T)$, and the number of pairs $(S,T)$ is bounded by $\sum_k\binom nk2^k=3^n$, with relative signs for identical fermions. Closed loops are outside the method.

The numerical check below compares the recursion with the explicit permutation sum for $n=2$ to $7$, using random complex polarization four-vectors and propagators obtained by solving the linear system $(\slashed P-M)v'=v$; the largest relative deviation is $3.0\times10^{-15}$. It counts operations during execution and compares them with the formulas, tests Eqs.~\eqref{ward} and \eqref{volkov} at $n=10$ and $12$, tests the polarized and unpolarized Compton formulas and the linear approach to the soft limit, and evaluates the polarization sum of the example in all three ways.

\section*{Computed values}
\begin{verbatim}
c = 274.071998 Ry a0, M = 37557.7301 Ry, r_e = 5.325135e-05 a0
q = -0.3028221, q^2 = 0.0917012, 1 Ry = 13.605693 eV, a0^2 = 2.800285e+07 barn
vertex operations: n, diagrams, prefix tree, recursion | propagators: diagrams, recursion
  n=2: 4, 4, 4 | 2, 2  (counted)
  n=3: 18, 15, 12 | 12, 6  (counted)
  n=4: 96, 64, 32 | 72, 14  (counted)
  n=5: 600, 325, 80 | 480, 30  (counted)
  n=6: 4320, 1956, 192 | 3600, 62  (counted)
  n=7: 35280, 13699, 448 | 30240, 126  (counted)
  n=10: 3.629e+07, 9.864e+06, 5120 | ratio 7.088e+03 (formula)
  n=12: 5.748e+09, 1.302e+09, 24576 | ratio 2.339e+05 (formula)
  n=20: 4.866e+19, 6.613e+18, 10485760 | ratio 4.640e+12 (formula)
max rel. deviation recursion vs permutations = 3.0e-15
Ward identity n=10: rel. deviation = 3.2e-16, counted vertices = 5120
Volkov form n=12: rel. deviation = 4.2e-15, counted vertices = 24576
inputs: w1 = 1800.0 Ry (24.490 keV), w1/M = 0.047926, w2 = 600.0 Ry
inputs: photon 2 at (60,0) deg, photon 3 at (120,90) deg, photon 1 along z
single Compton 120 deg: w' = 1679.2778 Ry, <|M|^2> = 2.110388e-02
  recursion 1.548508e-09, Klein-Nishina 1.548508e-09 a0^2/sr = 0.04336 barn/sr
w3 = 1127.1029 Ry, Q.n3 = 39507.7301 Ry, recoil kinetic energy = 72.8971 Ry
c p' = (-519.6152, -976.0997, 2063.5514) Ry; |u| = 274.0720 Ry^0.5
  S=1: D = +1.352078e+08 Ry^2, |J| = 5.160007e-03 Ry^-0.5
  S=2: D = -4.506928e+07 Ry^2, |J| = 5.160007e-03 Ry^-0.5
  S=3: D = -8.466285e+07 Ry^2, |J| = 5.160007e-03 Ry^-0.5
  S=12: D = +8.905855e+07 Ry^2, |J| = 3.054734e-06 Ry^-1.5
  S=13: D = +4.445862e+07 Ry^2, |J| = 3.758709e-07 Ry^-1.5
  S=23: D = -1.280415e+08 Ry^2, |J| = 3.174495e-06 Ry^-1.5
theta-hat polarizations, spin up->up, coupling stripped, unit 1/Ry:
  order 123: +8.977639e-06 -5.849337e-06i
  order 132: +1.763607e-05 +3.792188e-05i
  order 213: +2.706234e-06 +1.112990e-05i
  order 231: +1.165766e-05 +3.934485e-06i
  order 312: -1.182192e-05 -6.043012e-05i
  order 321: -1.216863e-05 +7.806139e-06i
  diagram sum +1.698705e-05 -5.487054e-06i (18 vertices, 12 props)
  recursion   +1.698705e-05 -5.487054e-06i (12 vertices, 6 props)
amplitude -q^3 ubar K = +4.717162e-07 -1.523709e-07i 1/Ry, -q^3 = 0.0277692
<|M|^2> = 2.248730e-11 1/Ry^2; vertices: repeated 96, dressed 54
random-polarization MC, 2000 points: 2.1976e-11 +- 5.7e-13 1/Ry^2
dsigma/dw2 dO2 dO3 = 1.364829e-18 a0^2/(Ry sr^2) = 3.821911e-11 barn/(Ry sr^2)
soft w2=1.0 Ry: exact 1.587587e-15, eikonal 1.589441e-15 a0^2/(Ry sr^2), dev 1.17e-03
soft w2=0.1 Ry: exact 1.589255e-14, eikonal 1.589441e-14 a0^2/(Ry sr^2), dev 1.17e-04
\end{verbatim}
